**Crossings of a Gaussian edge with exponential autocorrelation**

For \(R(x)=\sigma^2e^{-|x|/\xi}\), with rms deviation \(\sigma\) and correlation length \(\xi\), the mean-square slope diverges, and the zero-crossing density counted on a grid of spacing \(a\) is \(\arccos(e^{-a/\xi})/(\pi a)\). The program asserts that the crossing probabilities agree with direct integration of the bivariate normal density, and that the spectral moments agree with quadrature. It also asserts agreement of the slopes and counts with a simulated 2 mm edge, and of the counts with blurred and noisy versions of that edge. For \(\sigma=1\) nm and \(\xi=20\) nm, the expected count rises from 48.7 to 200.9 per µm as \(a\) falls from 4 to 0.25 nm. A Gaussian blur of 1 nm makes Rice's formula applicable and gives 52.6 per µm, a value that depends on the blur. A two-level telegraph edge with the same autocorrelation has the finite limit of 25 per µm, which shows that the growth of the count requires more than the autocorrelation. The effect of subtracting the line's mean is asserted on 200 nm pieces and printed for a 1000 nm line.

## Verification by program

```python
# RESULT UNDER TEST
# A stationary Gaussian line edge h(x) with autocorrelation
# R(x) = sigma^2 exp(-|x|/xi) has infinite mean-square slope. Its zero
# crossings counted on a grid of spacing a have the expected density
# arccos(exp(-a/xi))/(pi a), which grows as a^(-1/2) without limit.
# Rice's density (1/pi) sqrt(-R''(0)/R(0)) is finite only after smoothing.
# Symbols: sigma = rms edge deviation, xi = correlation length,
# a = grid spacing, blur = standard deviation of a Gaussian smoothing kernel,
# rho = correlation of neighbouring samples, level = height in units of sigma,
# H = roughness exponent in R = sigma^2 exp(-(|x|/xi)^(2H)).
# Lengths are in nm; crossing densities are printed per micrometre unless
# another unit is given.
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.ndimage import gaussian_filter1d
from scipy.signal import lfilter
from scipy.special import erfc, ndtr
from scipy.constants import nano, micro, angstrom

sigma, xi, line_length = 1.0, 20.0, 1000.0
blur, noise_rms, other_H = 1.0, 0.3, 0.75
finest = 0.25
strides = [16, 8, 4, 2, 1]
per_um = micro / nano


def grid_density(rho, a):
    """Expected zero-crossing density on a grid, from the arccos law."""
    return np.arccos(rho) / (np.pi * a)


def level_probability(rho, level):
    """Probability that neighbours lie on opposite sides of a level."""
    value = quad(lambda t: np.exp(-level**2 / (1 + np.cos(t))),
                 0, np.arccos(rho), epsabs=1e-13)[0]
    return value / np.pi


def direct_probability(rho, level):
    """Same probability by integrating the bivariate normal density."""
    width = np.sqrt((1 - rho) * (1 + rho))

    def integrand(t):
        x = level + width * t
        density = np.exp(-x * x / 2) / np.sqrt(2 * np.pi)
        return density * ndtr(level * (1 - rho) / width - rho * t)
    return 2 * width * quad(integrand, 0, 12, epsabs=1e-13, limit=200)[0]


def spectrum(k):
    return 2 * sigma**2 * xi / (1 + (k * xi)**2)


def blurred_moments(s):
    """Height variance and slope variance after Gaussian blur s."""
    e = np.exp((s / xi)**2) * erfc(s / xi)
    return sigma**2 * e, (sigma / xi)**2 * (xi / (np.sqrt(np.pi) * s) - e)


def blurred_covariance(a, s):
    left = np.exp(-a / xi) * erfc(s / xi - a / (2 * s))
    right = np.exp(a / xi) * erfc(s / xi + a / (2 * s))
    return sigma**2 / 2 * np.exp((s / xi)**2) * (left + right)


def rice_density(s):
    m0, m2 = blurred_moments(s)
    return np.sqrt(m2 / m0) / np.pi


def count_changes(samples):
    positive = samples > 0
    return np.count_nonzero(positive[1:] != positive[:-1])


def centred_density(length, a):
    """Crossings of the line's own sample mean, per length."""
    x = np.arange(int(round(length / a))) * a
    cov = np.exp(-np.abs(x[:, None] - x[None, :]) / xi)
    row = cov.mean(axis=1)
    total = cov.mean()
    variance = 1 - 2 * row + total
    neighbour = np.exp(-a / xi) - row[1:] - row[:-1] + total
    rho = neighbour / np.sqrt(variance[1:] * variance[:-1])
    return np.mean(np.arccos(rho)) / (np.pi * a)


# Crossing probabilities: arccos and level laws against direct integration
for rho_test in (0.82, 0.95, 0.999):
    for level in (0.0, 1.0, 2.0):
        assert abs(direct_probability(rho_test, level)
                   / level_probability(rho_test, level) - 1) < 1e-6
    assert abs(direct_probability(rho_test, 0.0) * np.pi
               / np.arccos(rho_test) - 1) < 1e-6

# Small-spacing laws, tested on directly integrated probabilities
small = 1e-4
exponents = {}
for H in (0.5, other_H):
    p1 = direct_probability(np.exp(-small**(2 * H)), 0.0)
    p4 = direct_probability(np.exp(-(4 * small)**(2 * H)), 0.0)
    exponents[H] = np.log(p4 / (4 * p1)) / np.log(4)
    assert abs(exponents[H] - (H - 1)) < 2e-3
p_zero = direct_probability(np.exp(-small), 0.0)
assert abs(p_zero / (np.sqrt(2 * small) / np.pi) - 1) < 1e-3
p_two = direct_probability(np.exp(-small), 2.0)
assert abs(p_two / p_zero / np.exp(-2.0) - 1) < 1e-3

# The spectrum is the transform of the exponential autocorrelation
for k in (0.02, 0.2):
    transform = 2 * quad(lambda x: sigma**2 * np.exp(-x / xi) * np.cos(k * x),
                         0, 40 * xi, limit=500)[0]
    assert abs(transform / spectrum(k) - 1) < 1e-6

# Mean-square slope with a wavenumber cutoff grows linearly
cutoff_slopes = []
for cutoff in (1.0, 10.0, 100.0):
    numeric = quad(lambda k: k * k * spectrum(k) / np.pi, 0, cutoff,
                   limit=500)[0]
    closed = (2 * sigma**2 / (np.pi * xi)
              * (cutoff - np.arctan(cutoff * xi) / xi))
    assert abs(numeric / closed - 1) < 1e-6
    cutoff_slopes.append(numeric)
assert abs(cutoff_slopes[2] / cutoff_slopes[1] - 10) < 0.1

# Blurred moments and covariance against spectral quadrature
for s in (0.5, 1.0, 2.0):
    def filtered(k):
        return spectrum(k) * np.exp(-(k * s)**2) / np.pi
    m0, m2 = blurred_moments(s)
    q0 = quad(filtered, 0, 8 / s, limit=500)[0]
    q2 = quad(lambda k: k * k * filtered(k), 0, 8 / s, limit=500)[0]
    qa = quad(lambda k: np.cos(3 * k) * filtered(k), 0, 8 / s, limit=500)[0]
    assert abs(q0 / m0 - 1) < 1e-6 and abs(q2 / m2 - 1) < 1e-6
    assert abs(qa / blurred_covariance(3.0, s) - 1) < 1e-6
blur_growth = rice_density(1e-4 * xi) / rice_density(4e-4 * xi)
assert abs(blur_growth - 2) < 0.01

# One long Gaussian edge with exponential autocorrelation
rng = np.random.default_rng(2718)
n_samples = 8_000_000
rho_fine = np.exp(-finest / xi)
drive = rng.standard_normal(n_samples)
drive[0] /= np.sqrt(1 - rho_fine**2)
edge = sigma * lfilter([np.sqrt(1 - rho_fine**2)], [1, -rho_fine], drive)
del drive
lag = int(round(xi / finest))
sample_corr = np.mean(edge[lag:] * edge[:-lag]) / np.mean(edge**2)
assert abs(sample_corr - np.exp(-1)) < 0.02
smooth_edge = gaussian_filter1d(edge, blur / finest, truncate=6)
noisy_edge = edge + noise_rms * rng.standard_normal(n_samples)

# Statistical scatter of the counts is below one percent; 3 percent allowed
table = []
for stride in strides:
    a = stride * finest
    rho = np.exp(-a / xi)
    part = edge[::stride]
    span = (len(part) - 1) * a
    slope = np.sqrt(2 * sigma**2 * (1 - rho)) / a
    slope_sim = np.sqrt(np.mean(np.diff(part)**2)) / a
    law = grid_density(rho, a)
    simulated = count_changes(part) / span
    rho_blur = blurred_covariance(a, blur) / blurred_moments(blur)[0]
    law_blur = grid_density(rho_blur, a)
    sim_blur = count_changes(smooth_edge[::stride]) / span
    rho_noise = rho * sigma**2 / (sigma**2 + noise_rms**2)
    law_noise = grid_density(rho_noise, a)
    sim_noise = count_changes(noisy_edge[::stride]) / span
    assert abs(slope_sim / slope - 1) < 0.01
    assert abs(simulated / law - 1) < 0.03
    assert abs(sim_blur / law_blur - 1) < 0.03
    assert abs(sim_noise / law_noise - 1) < 0.03
    table.append((a, slope, law, simulated, law_blur, sim_blur, law_noise))
rice_blur = rice_density(blur)
assert abs(table[-1][5] / rice_blur - 1) < 0.03

# Mean subtraction, tested on short lines where its effect is large
short_length, a_mid = 200.0, 1.0
mid_edge = edge[::int(a_mid / finest)]
lines = mid_edge.reshape(-1, int(short_length / a_mid))
positive = lines > lines.mean(axis=1, keepdims=True)
short_sim = np.mean(positive[:, 1:] != positive[:, :-1]) / a_mid
short_law = centred_density(short_length, a_mid)
plain_mid = grid_density(np.exp(-a_mid / xi), a_mid)
assert abs(short_sim / short_law - 1) < 0.03
assert short_law / plain_mid > 1.05
mean_effect = centred_density(line_length, a_mid) / plain_mid - 1

# Two-level telegraph edge: same autocorrelation, finite crossing density
switch_rate = 1 / (2 * xi)
generator = switch_rate * np.array([[-1.0, 1.0], [1.0, -1.0]])
telegraph = []
for a in (4.0, 1.0, finest, 0.001):
    transition = expm(generator * a)
    assert abs(transition[0, 0] - transition[0, 1] - np.exp(-a / xi)) < 1e-12
    telegraph.append(transition[0, 1] / a)
assert abs(telegraph[-1] / switch_rate - 1) < 1e-4

# Printed results
print(f"rms edge deviation sigma = {sigma:.2f} nm")
print(f"correlation length xi = {xi:.1f} nm")
print(f"line length = {line_length:.0f} nm")
print(f"simulated edge length = {n_samples * finest * nano / 1e-3:.2f} mm")
print(f"spurious density 1/(pi xi) = {per_um / (np.pi * xi):.2f} per um")
print("Grid spacing (nm), rms finite-difference slope (nm/nm),")
print("  crossings per um: formula, simulation")
for row in table:
    print(f"  {row[0]:5.2f} {row[1]:8.4f} {row[2] * per_um:8.2f}"
          f" {row[3] * per_um:8.2f}")
finest_density = table[-1][2]
print(f"finest-grid density = {finest_density * angstrom / nano:.5f}"
      " per angstrom")
print("One 1000 nm piece, sign changes on nested grids:")
piece = edge[:int(line_length / finest) + 1]
for stride in strides:
    print(f"  spacing {stride * finest:.2f} nm:"
          f" {count_changes(piece[::stride])} crossings")
print("Mean-square slope with wavenumber cutoff:")
for cutoff, value in zip((1.0, 10.0, 100.0), cutoff_slopes):
    print(f"  cutoff {cutoff:.0f} per nm: {value:.4f} (nm/nm)^2")
print("Crossings of the level 2 sigma, per um:")
for a in (1.0, finest):
    density = level_probability(np.exp(-a / xi), 2.0) / a
    print(f"  spacing {a:.2f} nm: {density * per_um:.2f}")
print(f"log-log growth exponent, H = 0.50: {exponents[0.5]:.4f}")
print(f"log-log growth exponent, H = {other_H:.2f}: {exponents[other_H]:.4f}")
print(f"Blur {blur:.1f} nm: spacing (nm), crossings per um:"
      " formula, simulation")
for row in table:
    print(f"  {row[0]:5.2f} {row[4] * per_um:8.2f} {row[5] * per_um:8.2f}")
m0, m2 = blurred_moments(blur)
print(f"blurred rms height = {np.sqrt(m0):.4f} nm")
print(f"blurred rms slope = {np.sqrt(m2):.4f} nm/nm")
for s in (2.0, 1.0, 0.5):
    print(f"Rice density for blur {s:.1f} nm ="
          f" {rice_density(s) * per_um:.2f} per um")
print(f"White noise {noise_rms:.1f} nm rms: spacing (nm), crossings per um")
for row in (table[2], table[-1]):
    print(f"  {row[0]:5.2f} {row[6] * per_um:8.2f}")
print(f"Mean subtraction, 1000 nm line, 1 nm grid: {100 * mean_effect:+.2f} %")
print(f"Roughness exponent H = {other_H:.2f}: spacing (nm), crossings per um")
for a in (1.0, finest):
    density = grid_density(np.exp(-(a / xi)**(2 * other_H)), a)
    print(f"  {a:5.2f} {density * per_um:8.2f}")
print("Telegraph edge: spacing (nm), crossings per um")
for a, density in zip((4.0, 1.0, finest), telegraph):
    print(f"  {a:5.2f} {density * per_um:8.2f}")
print(f"telegraph limit 1/(2 xi) = {switch_rate * per_um:.2f} per um")
print("checks complete")
```

Printed output:

```
rms edge deviation sigma = 1.00 nm
correlation length xi = 20.0 nm
line length = 1000 nm
simulated edge length = 2.00 mm
spurious density 1/(pi xi) = 15.92 per um
Grid spacing (nm), rms finite-difference slope (nm/nm),
  crossings per um: formula, simulation
   4.00   0.1505    48.67    48.87
   2.00   0.2181    70.00    70.15
   1.00   0.3123    99.82   100.14
   0.50   0.4444   141.76   142.30
   0.25   0.6305   200.90   201.62
finest-grid density = 0.02009 per angstrom
One 1000 nm piece, sign changes on nested grids:
  spacing 4.00 nm: 53 crossings
  spacing 2.00 nm: 67 crossings
  spacing 1.00 nm: 83 crossings
  spacing 0.50 nm: 131 crossings
  spacing 0.25 nm: 175 crossings
Mean-square slope with wavenumber cutoff:
  cutoff 1 per nm: 0.0294 (nm/nm)^2
  cutoff 10 per nm: 0.3158 (nm/nm)^2
  cutoff 100 per nm: 3.1806 (nm/nm)^2
Crossings of the level 2 sigma, per um:
  spacing 1.00 nm: 13.29
  spacing 0.25 nm: 27.08
log-log growth exponent, H = 0.50: -0.5000
log-log growth exponent, H = 0.75: -0.2500
Blur 1.0 nm: spacing (nm), crossings per um: formula, simulation
   4.00    41.43    41.57
   2.00    48.69    48.83
   1.00    51.52    51.69
   0.50    52.33    52.51
   0.25    52.54    52.72
blurred rms height = 0.9726 nm
blurred rms slope = 0.1608 nm/nm
Rice density for blur 2.0 nm = 36.62 per um
Rice density for blur 1.0 nm = 52.61 per um
Rice density for blur 0.5 nm = 75.00 per um
White noise 0.3 nm rms: spacing (nm), crossings per um
   1.00   162.38
   0.25   556.38
Mean subtraction, 1000 nm line, 1 nm grid: +2.04 %
Roughness exponent H = 0.75: spacing (nm), crossings per um
   1.00    47.51
   0.25    67.30
Telegraph edge: spacing (nm), crossings per um
   4.00    22.66
   1.00    24.39
   0.25    24.84
telegraph limit 1/(2 xi) = 25.00 per um
checks complete
```
